# Mean number of surface hits in a blind cylindrical hole: a numerical check

```python
"""Mean number of surface hits in an inert blind cylindrical hole.

Result under test: molecules that enter uniformly over the mouth with the
cosine law make, on average,
    N = (wall area + floor area) / mouth area = 4 L/d + 1
hits before they escape; N = 201 for L/d = 50.
L: depth, d: mouth diameter, aspect = L/d. The ray tracer and the ring chain
use d as the unit of length; z is the depth below the mouth.
The tracer follows single molecules and never uses flux balance.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import toeplitz


def balance_hits(mouth_radius, floor_radius, depth):
    """Area ratio predicted by flux balance for a straight or tapered hole."""
    slant = np.hypot(depth, mouth_radius - floor_radius)
    wall = np.pi * (mouth_radius + floor_radius) * slant
    return (wall + np.pi * floor_radius**2) / (np.pi * mouth_radius**2)


def sphere_vectors(count, rng):
    vector = rng.normal(size=(3, count))
    return vector / np.sqrt((vector * vector).sum(axis=0))


def cosine_vectors(normal, count, rng):
    """A unit normal plus a random unit vector has the cosine law."""
    vector = normal + sphere_vectors(count, rng)
    return vector / np.sqrt((vector * vector).sum(axis=0))


def trace(aspect, count, rng, floor_radius=0.5, specular=0.0,
          free_path=np.inf, beam=False):
    """Follow molecules from the mouth until each one escapes."""
    slope = (0.5 - floor_radius) / aspect
    radius = 0.5 * np.sqrt(rng.random(count))
    angle = 2 * np.pi * rng.random(count)
    pos = np.array([radius * np.cos(angle), radius * np.sin(angle),
                    np.zeros(count)])
    inward = np.array([[0.0], [0.0], [1.0]])
    vel = (np.repeat(inward, count, axis=1) if beam
           else cosine_vectors(inward, count, rng))
    wall, floor, deep, path = (np.zeros(count) for _ in range(4))
    label = np.arange(count)
    with np.errstate(all="ignore"):
        while label.size:
            x, y, z = pos
            vx, vy, vz = vel
            local = 0.5 - slope * z
            a = vx * vx + vy * vy - (slope * vz)**2
            b = x * vx + y * vy + slope * local * vz
            c = x * x + y * y - local * local
            t_wall = (-b + np.sqrt(np.maximum(b * b - a * c, 0))) / a
            t_wall = np.where(t_wall > 0, t_wall, np.inf)
            t_end = np.where(vz > 0, aspect - z, -z) / vz
            step = np.minimum(t_wall, t_end)
            scattered = np.zeros(label.size, dtype=bool)
            if np.isfinite(free_path):
                t_gas = rng.exponential(free_path, label.size)
                scattered = t_gas < step
                step = np.minimum(step, t_gas)
            pos = pos + step * vel
            on_wall = (t_wall <= t_end) & ~scattered
            at_end = ~on_wall & ~scattered
            on_floor = at_end & (vz > 0)
            path[label] += step
            wall[label] += on_wall
            floor[label] += on_floor
            deep[label] += on_wall & (pos[2] > aspect / 2)
            keep = ~(at_end & (vz <= 0))
            label, pos, vel = label[keep], pos[:, keep], vel[:, keep]
            on_floor, scattered = on_floor[keep], scattered[keep]
            if not label.size:
                break
            rho = np.sqrt(pos[0]**2 + pos[1]**2)
            tilt = np.sqrt(1 + slope**2)
            normal = np.array([-pos[0] / rho / tilt, -pos[1] / rho / tilt,
                               np.full(label.size, -slope / tilt)])
            normal = np.where(on_floor, -inward, normal)
            new = cosine_vectors(normal, label.size, rng)
            if specular > 0:
                mirror = vel - 2 * (vel * normal).sum(axis=0) * normal
                new = np.where(rng.random(label.size) < specular, mirror, new)
            if np.isfinite(free_path):
                new = np.where(scattered, sphere_vectors(label.size, rng), new)
            vel = new
    return {"hits": wall + floor, "wall": wall, "floor": floor,
            "deep": deep, "path": path}


def standard_error(sample):
    return np.std(sample, ddof=1) / np.sqrt(len(sample))


def check_mean(sample, expected):
    """Sampling noise sets the tolerance: four standard errors."""
    assert abs(np.mean(sample) - expected) < 4 * standard_error(sample), (
        np.mean(sample), standard_error(sample), expected)


def disk_view(distance):
    """View factor between equal coaxial disks of unit diameter."""
    return 1 / (np.sqrt(1 + distance**2) + distance)**2


def ring_chain(aspect, width):
    """Flight probabilities between wall rings, floor (last) and mouth."""
    n = round(aspect / width)
    view = disk_view(width * np.arange(n + 2))
    from_disk = view[:n] - view[1:n + 1]
    to_disk = (view[:-1] - view[1:]) / (4 * width)
    offset = np.append(1 - 2 * to_disk[0], to_disk[:n - 1] - to_disk[1:n])
    flight = np.zeros((n + 1, n + 1))
    flight[:n, :n] = toeplitz(offset)
    flight[:n, n] = to_disk[:n][::-1]
    flight[n, :n] = from_disk[::-1]
    leave = np.append(to_disk[:n], view[n])
    first = np.append(from_disk, view[n])
    return first, flight, leave


def chain_results(aspect, width):
    first, flight, leave = ring_chain(aspect, width)
    unit = np.eye(len(first))
    hits_from = np.linalg.solve(unit - flight, np.ones(len(first)))
    second = 2 * np.linalg.solve(unit - flight, hits_from) - hits_from
    mean = first @ hits_from
    reach = np.linalg.solve(unit[:-1, :-1] - flight[:-1, :-1], flight[:-1, -1])
    return {"mean": mean, "beam": hits_from[-1],
            "spread": np.sqrt(first @ second - mean**2),
            "reach": first[-1] + first[:-1] @ reach}


def sticking_loss(chain, sticking):
    first, flight, leave = chain
    survive = np.linalg.solve(np.eye(len(first)) - (1 - sticking) * flight,
                              leave)
    return 1 - (1 - sticking) * (first @ survive)


rng = np.random.default_rng(20)
aspect = 50
predicted = balance_hits(0.5, 0.5, aspect)

# Long hole: the stated case, followed molecule by molecule.
long_run = trace(aspect, 20000, rng)
check_mean(long_run["hits"], predicted)
check_mean(long_run["floor"], 1)

# Short hole: small sampling noise makes these tests sharp.
short = 5
short_hits = balance_hits(0.5, 0.5, short)
plain = trace(short, 50000, rng)
check_mean(plain["hits"], short_hits)
check_mean(plain["floor"], 1)
check_mean(plain["deep"], 2 * short)
check_mean(plain["wall"] - plain["deep"], 2 * short)
check_mean(plain["path"], 4 * short)
mixed = trace(short, 50000, rng, specular=0.5)
check_mean(mixed["hits"], short_hits)
gas = trace(short, 50000, rng, free_path=1.0)
check_mean(gas["hits"], short_hits)
check_mean(gas["path"], 4 * short)
taper = trace(short, 50000, rng, floor_radius=0.4)
taper_hits = balance_hits(0.5, 0.4, short)
check_mean(taper["hits"], taper_hits)

# An axial beam breaks the entry condition and must give another mean.
beam = trace(10, 3000, rng, beam=True)
beam_chain = chain_results(10, 0.05)["beam"]
check_mean(beam["hits"], beam_chain)
assert np.mean(beam["hits"]) > 2 * balance_hits(0.5, 0.5, 10)

# Ring chain: grid convergence and agreement with the tracer.
fine, coarse = chain_results(aspect, 0.05), chain_results(aspect, 0.1)
for key in fine:
    assert abs(coarse[key] / fine[key] - 1) < 0.01, key
check_mean(long_run["floor"] > 0, fine["reach"])
chain = ring_chain(aspect, 0.05)
first, flight, leave = chain
arriving, escaped = first.copy(), []
for hit in range(round(predicted)):
    escaped.append(arriving @ leave)
    arriving = arriving @ flight
cumulative = np.cumsum(escaped)
median = int(np.argmax(cumulative >= 0.5)) + 1
check_mean(long_run["hits"] <= predicted, cumulative[-1])
check_mean(long_run["hits"] <= median, cumulative[median - 1])
stickings = (1e-6, 1e-5, 1e-4, 1e-3)
losses = [sticking_loss(chain, s) for s in stickings]
assert all(loss < predicted * s for loss, s in zip(losses, stickings))
assert abs(losses[0] / (predicted * stickings[0]) - 1) < 0.01

# Worked example: vapour in an already saturated hole; rough typical inputs.
diameter, depth = 100e-9, 5e-6
temperature, pressure_torr = 473.0, 0.1
mass_u, molecule = 72.09, 0.6e-9
pressure = pressure_torr * const.torr
mass = mass_u * const.atomic_mass
thermal = const.k * temperature
density = pressure / thermal
mean_speed = np.sqrt(8 * thermal / (np.pi * mass))
flux = density * mean_speed / 4
one_sided = quad(lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi),
                 0, np.inf)[0]
assert abs(density * np.sqrt(thermal / mass) * one_sided / flux - 1) < 1e-8
assert abs(pressure / np.sqrt(2 * np.pi * mass * thermal) / flux - 1) < 1e-10
inverse_speed = (quad(lambda u: u**2 * np.exp(-u * u / 2), 0, np.inf)[0]
                 / quad(lambda u: u**3 * np.exp(-u * u / 2), 0, np.inf)[0]
                 / np.sqrt(thermal / mass))
assert abs(inverse_speed * mean_speed - 1) < 1e-8
mouth = np.pi * diameter**2 / 4
wall_area = np.pi * diameter * depth
entry_rate = flux * mouth
hits = balance_hits(diameter / 2, diameter / 2, depth)
assert abs(hits - predicted) < 1e-9
visit_time = 4 * depth * inverse_speed
present = density * mouth * depth
assert abs(entry_rate * visit_time / present - 1) < 1e-8
gas_path = thermal / (np.sqrt(2) * np.pi * molecule**2 * pressure)
sized = balance_hits((diameter - molecule) / 2, (diameter - molecule) / 2,
                     depth - molecule / 2)
tapered = balance_hits(diameter / 2, 0.8 * diameter / 2, depth)


def show(name, value, unit=""):
    print(f"{name}: {value} {unit}".rstrip())


def sampled(sample):
    return f"{np.mean(sample):.2f} +- {standard_error(sample):.2f}"


print("Aspect ratio 50 (+- is one standard error)")
show("flux-balance mean hits", f"{predicted:.6f}")
show("traced molecules", len(long_run["hits"]))
show("traced mean hits", sampled(long_run["hits"]))
show("traced mean floor hits", sampled(long_run["floor"]))
show("ring-chain standard deviation of hits", f"{fine['spread']:.0f}")
show("ring-chain median hits", median)
show("share leaving within 201 hits", f"{100 * cumulative[-1]:.1f}", "%")
show("share ever reaching floor", f"{100 * fine['reach']:.2f}", "%")
show("floor hits per molecule reaching it", f"{1 / fine['reach']:.1f}")
show("axial-beam mean hits", f"{fine['beam']:.0f}")
print("Aspect ratio 5, traced")
show("flux-balance mean hits", f"{short_hits:.2f}")
show("diffuse walls", sampled(plain["hits"]))
show("upper-half wall hits", sampled(plain["wall"] - plain["deep"]))
show("lower-half wall hits", sampled(plain["deep"]))
show("floor hits", sampled(plain["floor"]))
show("mean path", sampled(plain["path"]), "diameters")
show("half-specular walls", sampled(mixed["hits"]))
show("gas scattering, free path one diameter", sampled(gas["hits"]))
show("tapered to 80 %, balance", f"{taper_hits:.2f}")
show("tapered to 80 %, traced", sampled(taper["hits"]))
print("Aspect ratio 10, axial beam")
show("traced hits", sampled(beam["hits"]))
show("ring-chain hits", f"{beam_chain:.2f}")
print("Worked example")
show("diameter", f"{diameter * 1e9:.0f}", "nm")
show("depth", f"{depth * 1e9:.0f}", "nm")
show("temperature", f"{temperature:.0f}", "K")
show("pressure", pressure_torr, "Torr")
show("molecular mass", mass_u, "u")
show("rough molecular diameter", f"{molecule * 1e9:.1f}", "nm")
show("mouth and floor area, each", f"{mouth * 1e18:.0f}", "nm2")
show("wall area", f"{wall_area * 1e18:.0f}", "nm2")
show("mean speed", f"{mean_speed:.1f}", "m/s")
show("one-sided flux", f"{flux * 1e-18:.4g}", "per nm2 per s")
show("entry rate", f"{entry_rate:.4g}", "per s")
show("wall and floor hit rate", f"{entry_rate * hits:.4g}", "per s")
show("mean path per visit", f"{4 * depth * 1e9:.0f}", "nm")
show("mean path per flight", f"{4 * depth * 1e9 / (hits + 1):.2f}", "nm")
show("mean flight time per visit", f"{visit_time * 1e9:.2f}", "ns")
show("mean molecules present", f"{present:.1f}")
print("Neglected effects")
show("mean hits, floor 80 % of mouth diameter", f"{tapered:.2f}")
show("mean hits, finite molecular size", f"{sized:.2f}")
show("mean free path in the pure vapour", f"{gas_path * 1e6:.0f}", "um")
show("gas collisions per visit, no carrier gas", f"{4 * depth / gas_path:.3f}")
for s, loss in zip(stickings, losses):
    print(f"sticking {s:.0e}: loss {100 * loss:.3f} %, "
          f"bound {100 * predicted * s:.3f} %")
print("done: every assertion held")
```

Running it gives:

```
Aspect ratio 50 (+- is one standard error)
flux-balance mean hits: 201.000000
traced molecules: 20000
traced mean hits: 186.63 +- 6.62
traced mean floor hits: 0.87 +- 0.05
ring-chain standard deviation of hits: 1026
ring-chain median hits: 5
share leaving within 201 hits: 91.0 %
share ever reaching floor: 2.53 %
floor hits per molecule reaching it: 39.5
axial-beam mean hits: 3993
Aspect ratio 5, traced
flux-balance mean hits: 21.00
diffuse walls: 20.75 +- 0.16
upper-half wall hits: 9.95 +- 0.06
lower-half wall hits: 9.82 +- 0.11
floor hits: 0.98 +- 0.01
mean path: 19.77 +- 0.15 diameters
half-specular walls: 21.13 +- 0.12
gas scattering, free path one diameter: 20.93 +- 0.22
tapered to 80 %, balance: 18.64
tapered to 80 %, traced: 18.56 +- 0.15
Aspect ratio 10, axial beam
traced hits: 193.30 +- 2.91
ring-chain hits: 191.98
Worked example
diameter: 100 nm
depth: 5000 nm
temperature: 473 K
pressure: 0.1 Torr
molecular mass: 72.09 u
rough molecular diameter: 0.6 nm
mouth and floor area, each: 7854 nm2
wall area: 1570796 nm2
mean speed: 372.7 m/s
one-sided flux: 1.902e+05 per nm2 per s
entry rate: 1.494e+09 per s
wall and floor hit rate: 3.003e+11 per s
mean path per visit: 20000 nm
mean path per flight: 99.01 nm
mean flight time per visit: 53.66 ns
mean molecules present: 80.2
Neglected effects
mean hits, floor 80 % of mouth diameter: 180.64
mean hits, finite molecular size: 202.20
mean free path in the pure vapour: 306 um
gas collisions per visit, no carrier gas: 0.065
sticking 1e-06: loss 0.020 %, bound 0.020 %
sticking 1e-05: loss 0.196 %, bound 0.201 %
sticking 1e-04: loss 1.596 %, bound 2.010 %
sticking 1e-03: loss 6.827 %, bound 20.100 %
done: every assertion held
```
